\section*{The second magic coupling of chiral twisted bilayer graphene}

\textbf{Problem.} In one valley of a model bilayer with $w_0=0$, in the order $(A_1,A_2,B_1,B_2)$,
\begin{equation}
H=\hbar v k_\theta\begin{pmatrix}0&D^\dagger\\D&0\end{pmatrix},\qquad
D=\begin{pmatrix}-2i\bar\partial&\alpha U(\mathbf r)\\ \alpha U(-\mathbf r)&-2i\bar\partial\end{pmatrix},\qquad
\alpha=\frac{w_1}{\hbar v k_\theta}.
\end{equation}
Lengths are in units of $1/k_\theta$, $z=x+iy$, $\omega=e^{2\pi i/3}$ and $U=\sum_{j=0}^{2}\omega^j e^{-i\mathbf q_j\cdot\mathbf r}$. Written as complex numbers, $q_j=-i\omega^j$, and the moir\'e lattice has $a_1=4\pi i/3$, $a_2=\omega a_1$.

Assumed parameters are $w_1=$ 110 meV, $\hbar v=$ 0.65 eV\,nm and lattice constant $a=$ 0.25 nm. The second magic $\alpha$ is given to lie between 2.1 and 2.3. Find it, the twist angle and the moir\'e period. Show that the bands are flat and find their Chern numbers.

\textbf{Step 1: a protected zero mode.} At $K$, $\psi_1$ is lattice-periodic and $\psi_2(\mathbf r+\mathbf a)=e^{i\mathbf q_0\cdot\mathbf a}\psi_2(\mathbf r)$. Let $(R\psi)(z)=\psi(\omega z)$. Since $U(\omega z)=\omega U(z)$, $RD=\omega DR$, so $D$ maps the sector $R=1$ to $R=\omega$. At $\alpha=0$ this map has index 1, from the constant $(1,0)$. The bounded term $U$ preserves the index of this elliptic operator, so a zero mode $\psi_K$ with $R=1$ survives.

\emph{Predict: which component vanishes by symmetry at the BA point $z_0=4\pi/(3\sqrt3)$?}

Here $\omega z_0=z_0+a$ with $\mathbf q_0\cdot\mathbf a=-2\pi/3$, which forces $\psi_2(z_0)=0$. The magic condition is therefore $\psi_1(z_0)=0$.

\textbf{Step 2: find $\alpha$.} Expand in waves $k=-i\kappa$, $\kappa=m+n\omega$, with coefficients $c_\kappa$ in $\psi_1$ for $m+n\equiv0$ and $-ic_\kappa$ in $\psi_2$ for $m+n\equiv1$ (mod 3). Then $D\psi=0$ and $\psi_1(z_0)=0$ read
\begin{equation}
\kappa c_\kappa+\alpha\sum_{|d|=1}d\,c_{\kappa+d}=0,\qquad
c_0+3\!\!\sum_{\substack{m\ge1,\,n\ge0\\ 3|(m+n)}}\!\!\omega^n c_{m+n\omega}=0,
\end{equation}
where $c_{\omega\kappa}=c_\kappa$ and $d$ connects occupied sites. Eliminate $c_0$, keep $m,n\le12$, and set the determinant to zero:
\begin{equation}
\alpha_2=2.22.
\end{equation}

\emph{Predict: what must happen at $\Gamma$ if the band is flat?}

The first equation must also have a solution there. At $\Gamma$ the occupied sites are $m+n\equiv1,2$; the sector $c_{\omega\kappa}=\omega c_\kappa$ gives $\alpha=$ 2.22.

\textbf{Step 3: every $k$.} Near $z_0$, $\psi_K=P\phi$ with $P$ smooth and invertible and $\phi$ holomorphic, so $\psi_K/(z-z_0)$ is smooth. With $u=(z-z_0)/a_1$, $\tau=\omega$ and $p_i=\mathbf k\cdot\mathbf a_i/2\pi$ measured from $K$,
\begin{equation}
\psi_{\mathbf k}=\psi_K\,e^{2\pi i p_1u}\,
\frac{\vartheta_1(u-p_2+p_1\tau\,|\,\tau)}{\vartheta_1(u\,|\,\tau)}.
\end{equation}
The factor is holomorphic except for a simple pole at $z_0$ and its lattice translates, which $\psi_K$ cancels. Hence $D\psi_{\mathbf k}=0$. The translations $u\to u+1$ and $u\to u+\tau$ give the Bloch phases $e^{2\pi ip_1}$ and $e^{2\pi ip_2}$. On sublattice $B$, $\psi_{\mathbf k}^*(-\mathbf r)$ is a zero mode of $D^\dagger$ at the same $\mathbf k$. Both bands have $E=0$ at every $\mathbf k$.

\textbf{Step 4: topology.} \emph{Predict: does $\psi_{\mathbf k}$ return to itself across the Brillouin zone?}

It returns up to a factor:
\begin{equation}
\psi_{\mathbf k+\mathbf b_1}=-e^{-i\pi\tau+2\pi i(p_2-p_1\tau)}\psi_{\mathbf k},\qquad
\psi_{\mathbf k+\mathbf b_2}=-\psi_{\mathbf k}.
\end{equation}
The first phase winds by $2\pi$ as $p_2$ grows by 1. With $\mathbf A=i\langle u_{\mathbf k}|\nabla_{\mathbf k}u_{\mathbf k}\rangle$ for the normalised cell-periodic state $u_{\mathbf k}$, and $C=\frac1{2\pi}\int(\nabla_{\mathbf k}\times\mathbf A)_z\,d^2k$, this gives $C_A=-1$. Complex conjugation gives $C_B=+1$.

\textbf{Step 5: restore units.} From $k_\theta=(8\pi/3a)\sin(\theta/2)$,
\begin{align}
k_\theta&=\frac{w_1}{\hbar v\alpha_2}=0.0762\ \mathrm{nm}^{-1},\\
\theta&=2\arcsin\frac{3ak_\theta}{8\pi}=0.261^\circ,\\
L&=\frac{4\pi}{3k_\theta}=55.0\ \mathrm{nm}.
\end{align}
These values of $k_\theta$, $\theta$ and $L$ belong to the model with the assumed parameters.